# Rotamer Averages of Vicinal Couplings and Pachler's Populations: test program

```python
"""Rotamer averaging of vicinal couplings and Pachler's inversion.

Result under test: for proton X next to protons A and B, with rotamers
1 (X anti to A), 2 (X anti to B), 3 (X gauche to both), fast exchange gives
  J_AX = p1*Jt + (1-p1)*Jg,   J_BX = p2*Jt + (1-p2)*Jg,
  p1 = (J_AX-Jg)/D, p2 = (J_BX-Jg)/D, p3 = (Jt+Jg-J_AX-J_BX)/D, D = Jt-Jg.
Equal populations (ethane) give (Jt+2*Jg)/3.
Jt, Jg: trans and gauche couplings; p1, p2, p3: populations.
Couplings are in Hz, angles in radians. All parameters are model values.
"""
import numpy as np
from scipy.constants import R
from scipy.special import ive

rng = np.random.default_rng(7)


def karplus(phi, a, b, c):
    return a * np.cos(phi)**2 + b * np.cos(phi) + c


def pachler(j_ax, j_bx, jt, jg):
    d = jt - jg
    return np.array([(j_ax - jg) / d, (j_bx - jg) / d,
                     (jt + jg - j_ax - j_bx) / d])


# ---------- ethane: classical thermal average over the torsion ----------
a_e, b_e, c_e = 14.0, -1.0, 1.0
barrier, temperature = 12000.0, 300.0
jt_e = karplus(np.pi, a_e, b_e, c_e)
jg_e = karplus(np.pi / 3, a_e, b_e, c_e)
mean_e = (jt_e + 2 * jg_e) / 3
n_grid = 3600
phi = (np.arange(n_grid) + 0.5) * 2 * np.pi / n_grid
weight = np.exp(-barrier * (1 + np.cos(3 * phi)) / (2 * R * temperature))
weight /= weight.sum()
j_phi = karplus(phi, a_e, b_e, c_e)
thermal_e = np.sum(weight * j_phi)
trans_well = (phi > 2 * np.pi / 3) & (phi < 4 * np.pi / 3)
gauche_well = phi < 2 * np.pi / 3


def well_average(values, well):
    return np.sum(weight[well] * values[well]) / np.sum(weight[well])


jt_lib = well_average(j_phi, trans_well)
jg_lib = well_average(j_phi, gauche_well)
assert abs(thermal_e - mean_e) < 1e-10
assert abs(mean_e - (a_e / 2 + c_e)) < 1e-10
assert abs((jt_lib + 2 * jg_lib) / 3 - thermal_e) < 1e-10

# A third harmonic breaks the equality for rigid staggered couplings.
e_third = 0.5
j_third = j_phi + e_third * np.cos(3 * phi)
thermal_third = np.sum(weight * j_third)
rigid_third = np.mean([karplus(x, a_e, b_e, c_e) + e_third * np.cos(3 * x)
                       for x in (np.pi / 3, np.pi, 5 * np.pi / 3)])
reduced = barrier / (2 * R * temperature)
cos3_mean = -ive(1, reduced) / ive(0, reduced)
assert abs(thermal_third - rigid_third - e_third * (1 + cos3_mean)) < 1e-10
assert abs(thermal_third - rigid_third) > 0.01
assert abs((well_average(j_third, trans_well)
            + 2 * well_average(j_third, gauche_well)) / 3
           - thermal_third) < 1e-10

# ---------- visibility of the ethane coupling: six-spin spectrum ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)


def group_spin(single, members):
    total = np.zeros((64, 64), complex)
    for k in members:
        total += np.kron(np.kron(np.eye(2**k), single), np.eye(2**(5 - k)))
    return total


first = [group_spin(s, (0, 1, 2)) for s in (sx, sy, sz)]
second = [group_spin(s, (3, 4, 5)) for s in (sx, sy, sz)]


def displaced_intensity(offset):
    """Intensity fraction over 0.1 Hz away from the uncoupled lines."""
    ham = mean_e * sum(u @ v for u, v in zip(first, second))
    ham = ham + offset * (first[2] - second[2]) / 2
    energy, vec = np.linalg.eigh(ham)
    raising = first[0] + second[0] + 1j * (first[1] + second[1])
    strength = abs(vec.conj().T @ raising @ vec)**2
    freq = energy[:, None] - energy[None, :]
    distance = np.minimum(abs(freq - offset / 2), abs(freq + offset / 2))
    return strength[distance > 0.1].sum() / strength.sum()


offset_sat = 60.0
visible_equal = displaced_intensity(0.0)
visible_satellite = displaced_intensity(offset_sat)
assert visible_equal < 1e-10
assert visible_satellite > 0.5

# ---------- substituted fragment: geometry and inversion ----------
a_f, b_f, c_f = 12.0, -1.0, 0.0
jt = karplus(np.pi, a_f, b_f, c_f)
jg = karplus(np.pi / 3, a_f, b_f, c_f)
d = jt - jg
angle_a, angle_b = 0.0, 2 * np.pi / 3
angle_x = np.array([np.pi, 5 * np.pi / 3, np.pi / 3])  # rotamers 1, 2, 3
couplings_a = karplus(angle_x - angle_a, a_f, b_f, c_f)
couplings_b = karplus(angle_x - angle_b, a_f, b_f, c_f)
for trial in rng.dirichlet([1, 1, 1], 50):
    recovered = pachler(trial @ couplings_a, trial @ couplings_b, jt, jg)
    assert np.allclose(recovered, trial, atol=1e-12)

j_ax, j_bx = 8.5, 4.5
s_a, s_b, s_t, s_g = 0.1, 0.1, 0.5, 0.3
p = pachler(j_ax, j_bx, jt, jg)


def solve_populations(x):
    """Populations from the linear averaging equations, x=(JA,JB,Jt,Jg)."""
    ja, jb, t, g = x
    matrix = np.array([[t, g, g], [g, t, g], [1, 1, 1]])
    return np.linalg.solve(matrix, np.array([ja, jb, 1.0]))


x0 = np.array([j_ax, j_bx, jt, jg])
assert np.allclose(solve_populations(x0), p, atol=1e-12)
swapped = solve_populations([j_bx, j_ax, jt, jg])
assert np.allclose(swapped, p[[1, 0, 2]], atol=1e-12)
for ja, jb in rng.uniform(0, 15, (300, 2)):
    allowed = ja >= jg and jb >= jg and ja + jb <= jt + jg
    assert allowed == bool(np.all(solve_populations([ja, jb, jt, jg]) >= 0))

# ---------- fast and slow exchange among the three rotamers ----------
shifts = np.array([0.0, 30.0, -20.0])


def exchange_modes(rate, sign):
    nu = shifts + sign * couplings_a / 2
    kinetic = rate * (np.outer(p, np.ones(3)) - np.eye(3))
    return np.linalg.eigvals(2j * np.pi * np.diag(nu) + kinetic)


def slowest_frequency(rate, sign):
    modes = exchange_modes(rate, sign)
    return modes[np.argmax(modes.real)].imag / (2 * np.pi)


rate_fast, rate_slow = 1e6, 1.0
split_fast = slowest_frequency(rate_fast, 1) - slowest_frequency(rate_fast, -1)
assert abs(split_fast - j_ax) < 1e-4
upper = np.sort(exchange_modes(rate_slow, 1).imag) / (2 * np.pi)
lower = np.sort(exchange_modes(rate_slow, -1).imag) / (2 * np.pi)
split_slow = np.empty(3)
split_slow[np.argsort(shifts)] = upper - lower
assert np.allclose(split_slow, couplings_a, atol=0.01)

# ---------- error propagation ----------
var1 = (s_a**2 + p[0]**2 * s_t**2 + (1 - p[0])**2 * s_g**2) / d**2
var2 = (s_b**2 + p[1]**2 * s_t**2 + (1 - p[1])**2 * s_g**2) / d**2
parts3 = np.array([s_a**2 + s_b**2, (1 - p[2])**2 * s_t**2,
                   (1 + p[2])**2 * s_g**2]) / d**2
var3 = parts3.sum()
cov12 = (p[0] * p[1] * s_t**2 + (1 - p[0]) * (1 - p[1]) * s_g**2) / d**2
sigma = np.sqrt([var1, var2, var3])
h = 1e-4
jac = np.column_stack([(solve_populations(x0 + h * e)
                        - solve_populations(x0 - h * e)) / (2 * h)
                       for e in np.eye(4)])
errors = np.array([s_a, s_b, s_t, s_g])
cov_numeric = jac @ np.diag(errors**2) @ jac.T
assert np.allclose(np.diag(cov_numeric), sigma**2, rtol=1e-6)
assert abs(cov_numeric[0, 1] - cov12) < 1e-9

# Sampling keeps the nonlinear dependence on Jt-Jg, hence 3 percent.
draws = x0[:, None] + errors[:, None] * rng.standard_normal((4, 400000))
sample = pachler(*draws)
sigma_sample = sample.std(axis=1)
assert np.allclose(sigma_sample, sigma, rtol=0.03)

# Change Jg while keeping the equal-population mean fixed.
direction = np.array([0.0, 0.0, -2.0, 1.0])
slope = (solve_populations(x0 + h * direction)
         - solve_populations(x0 - h * direction)) / (2 * h)
assert np.allclose(slope, (3 * p - 1) / d, atol=1e-8)
mean_f = (jt + 2 * jg) / 3
assert np.allclose(solve_populations(x0)[:2] - 1 / 3,
                   (np.array([j_ax, j_bx]) - mean_f) / d, atol=1e-12)
p_shifted = solve_populations(x0 + s_g * direction)
naive = np.array([s_a, s_b, np.hypot(s_a, s_b)]) / d

# ---------- printed results ----------
print(f"Ethane model a, b, c: {a_e:.1f}, {b_e:.1f}, {c_e:.1f} Hz")
print(f"Ethane barrier: {barrier/1000:.1f} kJ/mol; T: {temperature:.0f} K")
print(f"Ethane rigid Jt, Jg: {jt_e:.3f}, {jg_e:.3f} Hz")
print(f"Ethane (Jt+2Jg)/3: {mean_e:.3f} Hz")
print(f"Ethane classical well-averaged Jt, Jg: {jt_lib:.3f}, {jg_lib:.3f} Hz")
print(f"Ethane full thermal average: {thermal_e:.3f} Hz")
print(f"Third-harmonic coefficient e: {e_third:.2f} Hz")
print(f"Classical thermal mean of cos(3 phi): {cos3_mean:.4f} (no unit)")
print(f"With e, rigid mean: {rigid_third:.3f} Hz")
print(f"With e, classical thermal mean: {thermal_third:.3f} Hz")
print(f"Displaced intensity, equal offsets: {abs(visible_equal):.3f} (fraction)")
print(f"Methyl offset difference in satellite model: {offset_sat:.1f} Hz")
print(f"Displaced intensity, satellite: {visible_satellite:.3f} (fraction)")
print(f"Fragment a, b, c: {a_f:.1f}, {b_f:.1f}, {c_f:.1f} Hz")
print(f"Fragment Jt, Jg, D: {jt:.2f}, {jg:.2f}, {d:.2f} Hz")
print(f"Fragment equal-population mean M: {mean_f:.3f} Hz")
print(f"Observed J_AX, J_BX: {j_ax:.2f}, {j_bx:.2f} Hz")
print(f"Errors sA, sB, st, sg: {s_a:.2f}, {s_b:.2f}, {s_t:.2f}, {s_g:.2f} Hz")
print("Populations p1, p2, p3:", np.round(p, 4), "(fractions)")
print("Populations, A and B swapped:", np.round(swapped, 4), "(fractions)")
print("Rotamer shifts in exchange model:", shifts, "Hz")
print(f"Exchange rates, fast and slow: {rate_fast:.0e}, {rate_slow:.0e} 1/s")
print(f"A-X splitting, fast exchange: {split_fast:.4f} Hz")
print("A-X splittings, slow exchange:", np.round(split_slow, 3), "Hz")
print("Standard errors of p1, p2, p3:", np.round(sigma, 4), "(fractions)")
print("Standard errors by sampling:", np.round(sigma_sample, 4), "(fractions)")
print("Errors if Jt, Jg were exact:", np.round(naive, 4), "(fractions)")
print(f"Variances of p1, p2, p3: {var1:.3e}, {var2:.3e}, {var3:.3e} (no unit)")
print(f"Covariance of p1 and p2: {cov12:.3e} (no unit)")
print(f"Correlation of p1 and p2: {cov12/(sigma[0]*sigma[1]):.3f} (no unit)")
print(f"Variance of p3 from observed J: {parts3[0]:.3e} (no unit)")
print(f"Variance of p3 from Jt: {parts3[1]:.3e} (no unit)")
print(f"Variance of p3 from Jg: {parts3[2]:.3e} (no unit)")
print("Slopes dp/dJg at fixed M:", np.round(slope, 4), "1/Hz")
print(f"Shifted Jt, Jg at fixed M: {jt-2*s_g:.2f}, {jg+s_g:.2f} Hz")
print("Populations after this shift:", np.round(p_shifted, 4), "(fractions)")
print("every check passed")
```

It prints:

```
Ethane model a, b, c: 14.0, -1.0, 1.0 Hz
Ethane barrier: 12.0 kJ/mol; T: 300 K
Ethane rigid Jt, Jg: 16.000, 4.000 Hz
Ethane (Jt+2Jg)/3: 8.000 Hz
Ethane classical well-averaged Jt, Jg: 15.121, 4.440 Hz
Ethane full thermal average: 8.000 Hz
Third-harmonic coefficient e: 0.50 Hz
Classical thermal mean of cos(3 phi): -0.7543 (no unit)
With e, rigid mean: 7.500 Hz
With e, classical thermal mean: 7.623 Hz
Displaced intensity, equal offsets: 0.000 (fraction)
Methyl offset difference in satellite model: 60.0 Hz
Displaced intensity, satellite: 1.000 (fraction)
Fragment a, b, c: 12.0, -1.0, 0.0 Hz
Fragment Jt, Jg, D: 13.00, 2.50, 10.50 Hz
Fragment equal-population mean M: 6.000 Hz
Observed J_AX, J_BX: 8.50, 4.50 Hz
Errors sA, sB, st, sg: 0.10, 0.10, 0.50, 0.30 Hz
Populations p1, p2, p3: [0.5714 0.1905 0.2381] (fractions)
Populations, A and B swapped: [0.1905 0.5714 0.2381] (fractions)
Rotamer shifts in exchange model: [  0.  30. -20.] Hz
Exchange rates, fast and slow: 1e+06, 1e+00 1/s
A-X splitting, fast exchange: 8.5000 Hz
A-X splittings, slow exchange: [13.   2.5  2.5] Hz
Standard errors of p1, p2, p3: [0.0313 0.0266 0.0524] (fractions)
Standard errors by sampling: [0.0315 0.0267 0.0527] (fractions)
Errors if Jt, Jg were exact: [0.0095 0.0095 0.0135] (fractions)
Variances of p1, p2, p3: 9.811e-04, 7.079e-04, 2.749e-03 (no unit)
Covariance of p1 and p2: 5.300e-04 (no unit)
Correlation of p1 and p2: 0.636 (no unit)
Variance of p3 from observed J: 1.814e-04 (no unit)
Variance of p3 from Jt: 1.316e-03 (no unit)
Variance of p3 from Jg: 1.251e-03 (no unit)
Slopes dp/dJg at fixed M: [ 0.068  -0.0408 -0.0272] 1/Hz
Shifted Jt, Jg at fixed M: 12.40, 2.80 Hz
Populations after this shift: [0.5937 0.1771 0.2292] (fractions)
every check passed
```
